**Point-charge test of the oblate–prolate rule for Dy³⁺ and Er³⁺ (J = 15/2)**

For ligand charges −q_a at distance R and polar angle θ_a, an M-conserving field gives E(M) = Σ_k ⟨r^k⟩/R^(k+1) · [Σ_a q_a P_k(cos θ_a)] · Q_k(M) for k = 2, 4, 6, where Q_k(M) = ⟨JM|Σ_i P_k(cos θ_i)|JM⟩; Q₂(15/2) is −1/3 for Dy and +2/15 for Er, so the rank-2 first gaps are (2/15) and (2/75) q⟨r²⟩/R³ for axial Dy and equatorial Er at total charge q. The moments ⟨r^k⟩ and the spin–orbit constant ζ come from a non-relativistic, spherical, exchange-only LDA atom in B-splines, asserted against hydrogenic values, an analytic Hartree potential, the virial theorem and, for the Dy moments, a second basis. The program builds the |JM⟩ states from explicit Slater determinants, asserts their L², S² and J², and asserts that the Stevens and Wigner–Eckart formulas match these states and a direct quadrature of 1/|r−R|. It further asserts the ground |M| in all four ion–geometry pairs, the critical rank-2 scale s_c, the cone angles for a square antiprism, that among equatorial rings of two to six charges only the five-fold ring conserves M, the Landé interval and the large-ζ limit. For a total charge of −2e at 2.2 Å the first gaps are 0.086 eV (axial Dy) and 0.013 eV (five-fold ring, Er), swapping the geometries puts |M| = 1/2 lowest, and s_c is −0.001 for Dy and 0.103 for Er. |M| = 15/2 is lowest below 52.3° for Dy and above 54.8° for Er, two diametrically opposite equatorial charges leave Er a weight of only 0.393 on it, and J mixing lowers the Dy gap to 0.077 eV.

## Check in Python

```python
# Oblate-prolate rule for Dy3+ (4f9, 6H15/2) and Er3+ (4f11, 4I15/2), point charges.
# Hartree atomic units inside; eV and angstrom printed. Ligand charges -q at (R,th,ph).
# Result under test: E(M) = sum_k <r^k>/R^(k+1) [sum q P_k(cos th)] Q_k(M), k = 2,4,6,
# Q_k(M) = <JM|sum_i P_k(cos theta_i)|JM> = theta_k c_k O_k0(M) (theta_k Stevens factor,
# c_k = 1/2,1/8,1/16). Q_2(15/2) = -1/3 (Dy), +2/15 (Er); rank-2 first gaps are (2/15) and
# (2/75) q<r^2>/R^3 for axial Dy and equatorial Er. Independent road: explicit Slater
# determinants and direct quadrature of 1/|r-R|. Radial function: spherical,
# spin-unpolarised, non-relativistic exchange-only LDA. zeta = 4f spin-orbit constant.
import numpy as np, sympy as sp, itertools
from math import factorial, comb, pi
from scipy import constants as sc, sparse
from scipy.linalg import eigh
from scipy.interpolate import BSpline
from scipy.special import lpmv, eval_legendre
from sympy.physics.wigner import clebsch_gordan

EV = sc.physical_constants['Hartree energy in eV'][0]
A0 = sc.physical_constants['Bohr radius'][0] * 1e10
KELVIN = sc.physical_constants['hartree-kelvin relationship'][0]
RANKS = (2, 4, 6)
J = 7.5
MS = J - np.arange(16)
gx, gw = np.polynomial.legendre.leggauss(10)

def gauss(br):
    a, b = br[:-1, None], br[1:, None]
    return (0.5*(a+b) + 0.5*(b-a)*gx).ravel(), (0.5*(b-a)*gw).ravel()

class Radial:
    def __init__(s, n, rmax, a, deg=7):
        s.br = rmax*np.expm1(a*np.arange(n+1)/n)/np.expm1(a)
        t = np.r_[[0.0]*deg, s.br, [s.br[-1]]*deg]
        s.spl = BSpline(t, np.eye(n+deg)[:, 1:-1], deg)
        s.r, s.w = gauss(s.br)
        s.rmax = s.br[-1]
        s.B, s.D = s.spl(s.r), s.spl(s.r, nu=1)
        s.S = s.mat(np.ones_like(s.r))
        s.K = 0.5*s.D.T @ (s.w[:, None]*s.D)
        s.C = s.mat(0.5/s.r**2)
    def mat(s, v):
        return s.B.T @ ((s.w*v)[:, None]*s.B)
    def hartree(s, rho, N):
        c = np.linalg.solve(2*s.K, s.B.T @ (s.w*rho/s.r))
        return s.B @ c/s.r + N/s.rmax
    def solve(s, v, l, count):
        return eigh(s.K + l*(l+1)*s.C + s.mat(v), s.S)[1][:, :count]
    def so_integral(s, c, v):   # <(1/r) dV/dr>, integrated by parts
        u, du = s.B @ c, s.D @ c
        return -np.sum(s.w*v*(2*u*du/s.r - u*u/s.r**2))

def lda_ion(g, Z, nf):
    occ = {0: [2]*5, 1: [6]*4, 2: [10]*2, 3: [nf]}
    N = 54 + nf
    vs = N*(1 - 1/(1 + 0.536*g.r*Z**(1/3)/0.885)**2)/g.r
    for it in range(2000):
        rho, T = 0.0, 0.0
        for l, o in occ.items():
            c = g.solve(vs - Z/g.r, l, len(o))
            rho = rho + (g.B @ c)**2 @ np.array(o, float)
            T += np.einsum('ia,ij,ja,a', c, g.K + l*(l+1)*g.C, c, np.array(o, float), optimize=True)
        vh = g.hartree(rho, N)
        vx = -(3*rho/(4*pi*pi*g.r**2))**(1/3)
        err = np.sum(g.w*rho*abs(vh + vx - vs))
        if err < 1e-6:
            break
        vs += 0.2*(vh + vx - vs)
    assert err < 1e-6
    V = np.sum(g.w*rho*(-Z/g.r + 0.5*vh + 0.75*vx))
    assert abs(2*T + V)/T < 1e-6          # virial theorem of exchange-only LDA
    cf = c[:, 0]
    rk = {k: np.sum(g.w*(g.B @ cf)**2*g.r**k) for k in RANKS}
    return dict(c=cf, rk=rk, zeta=0.5*sc.alpha**2*g.so_integral(cf, vs - Z/g.r))

grid = Radial(60, 15.0, 6.5)
ch = grid.solve(-10/grid.r, 3, 1)[:, 0]      # hydrogenic 4f, Z = 10
for k in RANKS:
    exact = 0.2**k*factorial(8+k)/factorial(8)
    assert abs(np.sum(grid.w*(grid.B @ ch)**2*grid.r**k)/exact - 1) < 1e-7
assert abs(grid.so_integral(ch, -10/grid.r)/(1e4/(64*3*3.5*4)) - 1) < 1e-7
vh = grid.hartree(108*grid.r**2*np.exp(-6*grid.r), 1)
assert np.max(abs(vh*grid.r - 1 + np.exp(-6*grid.r)*(3*grid.r + 1))) < 1e-7
ions = {'Dy': lda_ion(grid, 66, 9), 'Er': lda_ion(grid, 68, 11)}
finer = lda_ion(Radial(80, 18.0, 7.0), 66, 9)
assert all(abs(finer['rk'][k]/ions['Dy']['rk'][k] - 1) < 1e-4 for k in RANKS)

def C(k, q, x, ph):      # Racah-normalised spherical harmonic, x = cos(theta)
    a = abs(q)
    v = np.sqrt(factorial(k-a)/factorial(k+a))*lpmv(a, k, x)*np.exp(1j*a*ph)
    return v if q >= 0 else (-1)**a*np.conj(v)

def stevens(k, M):
    X = sp.Rational(255, 4) if isinstance(M, sp.Basic) else 63.75
    if k == 2: return 3*M**2 - X
    if k == 4: return 35*M**4 - (30*X-25)*M**2 + 3*X**2 - 6*X
    return 231*M**6 - (315*X-735)*M**4 + (105*X**2-525*X+294)*M**2 - 5*X**3 + 40*X**2 - 60*X
CK = {2: 2, 4: 8, 6: 16}
xs = sp.symbols('x')
def orbital_moment(k, m):
    a = abs(m)
    f = (1-xs**2)**a*sp.diff(sp.legendre(3, xs), xs, a)**2 if a else sp.legendre(3, xs)**2
    p = sp.Poly(sp.expand(f*sp.legendre(k, xs)), xs).integrate()
    return sp.Rational(7*factorial(3-a), 2*factorial(3+a))*(p.eval(1) - p.eval(-1))
om = {(k, m): orbital_moment(k, m) for k in RANKS for m in range(-3, 4)}
assert all(om[2, m] == sp.Rational(12-3*m*m, 45) for m in range(-3, 4))
assert all(sum(om[k, m] for m in range(-3, 4)) == 0 for k in RANKS)
Jr = sp.Rational(15, 2)
ratio = {}
for k in RANKS:
    top = float(clebsch_gordan(Jr, k, Jr, Jr, 0, Jr))
    for q in range(-k, k+1):
        m = np.zeros((16, 16))
        for j in range(max(0, q), min(16, 16+q)):
            m[j-q, j] = float(clebsch_gordan(Jr, k, Jr, Jr-j, q, Jr-j+q))/top
        ratio[k, q] = m

ax, aw = np.polynomial.legendre.leggauss(40)
aph = 2*pi*np.arange(80)/80
XX, PP = [z.ravel() for z in np.meshgrid(ax, aph, indexing='ij')]
WW = np.repeat(aw, 80)*2*pi/80
Y3 = np.array([np.sqrt(7/(4*pi))*C(3, m, XX, PP) for m in range(-3, 4)])
one_e = lambda f: (np.conj(Y3)*WW*f) @ Y3.T
c1 = {(k, q): one_e(C(k, q, XX, PP)) for k in RANKS for q in range(-k, k+1)}
mv = np.arange(-3, 4)
lm7 = np.diag(np.sqrt(12.0 - mv[1:]*(mv[1:]-1)), 1)
Lm, Lz = np.kron(np.eye(2), lm7), np.kron(np.eye(2), np.diag(mv*1.0))
Sm, Sz = np.kron([[0, 0], [1, 0]], np.eye(7)), np.kron(np.diag([.5, -.5]), np.eye(7))
LS1 = Lz @ Sz + 0.5*(Lm.T @ Sm + Lm @ Sm.T)

def shell(d, nf):       # spin orbital index = 7*spin + m + 3, spin 0 is up
    dets = [sum(1 << i for i in o) for o in itertools.combinations(range(14), nf)]
    idx = {b: i for i, b in enumerate(dets)}
    ent = []
    for i, b in enumerate(dets):
        for q in range(14):
            if b >> q & 1:
                b1 = b ^ (1 << q)
                n1 = (b1 & ((1 << q)-1)).bit_count()
                for p in range(14):
                    if not b1 >> p & 1:
                        n = n1 + (b1 & ((1 << p)-1)).bit_count()
                        ent.append((idx[b1 | 1 << p], i, p, q, 1 - 2*(n & 1)))
    e = np.array(ent)
    op = lambda h: sparse.csr_matrix((e[:, 4]*h[e[:, 2], e[:, 3]], (e[:, 0], e[:, 1])),
                                     shape=(len(dets),)*2)
    down = list(range(3, 10-nf, -1))
    v0 = np.zeros(len(dets)); v0[idx[127 + sum(1 << (10+m) for m in down)]] = 1
    def ladder(A, v, n):
        out = [v]
        for _ in range(n-1):
            w = A @ out[-1]; out.append(w/np.linalg.norm(w))
        return out
    L, S2 = sum(down), 14 - nf
    V = np.array(ladder(op(Lm+Sm), v0, 16)).T
    for lo, z, j in ((Lm, Lz, L), (Sm, Sz, S2/2), (Lm+Sm, Lz+Sz, J)):
        a, b = op(lo), op(z)
        assert np.max(abs(a.T @ (a @ V) + b @ (b @ V) - b @ V - j*(j+1)*V)) < 1e-9
    oL = op(Lm)
    W = np.array([w for s in ladder(op(Sm), v0, S2+1) for w in ladder(oL, s, 2*L+1)]).T
    assert np.max(abs(W.T @ W - np.eye(W.shape[1]))) < 1e-10
    d.update(op=op, V=V, W=W, down=down, S2=S2, nf=nf, dim=len(dets))
    d['Q'] = {k: sum(om[k, m] for m in down) for k in RANKS}
    d['th'] = {k: d['Q'][k]*CK[k]/stevens(k, Jr) for k in RANKS}
    d['QM'] = {k: float(d['th'][k])/CK[k]*stevens(k, MS) for k in RANKS}
project = lambda d, h7, U: U.T @ (d['op'](np.kron(np.eye(2), h7)) @ U)
traceless = lambda H: H - np.trace(H)/len(H)*np.eye(len(H))

def field(tensor, charges, rad):
    return sum(q*rad(k, R)*np.conj(C(k, mu, x, ph))*tensor(k, mu) for (q, R, x, ph) in charges
               for k in RANKS for mu in range(-k, k+1))
def cf(d, charges, rad=None):
    return field(lambda k, mu: float(d['Q'][k])*ratio[k, mu], charges,
                 rad or (lambda k, R: d['rk'][k]/R**(k+1)))

rng = np.random.default_rng(1)
rnd = [(rng.uniform(.5, 2), rng.uniform(4, 5), rng.uniform(-1, 1), rng.uniform(0, 6)) for _ in range(3)]
r0, pot = 1.5, 0.0
for q, R, x, ph in rnd:
    cg = XX*x + np.sqrt((1-XX**2)*(1-x*x))*np.cos(PP-ph)
    pot = pot + q/np.sqrt(r0*r0 + R*R - 2*r0*R*cg)
for name, nf in (('Dy', 9), ('Er', 11)):
    d = ions[name]; shell(d, nf)
    d['det'] = {k: np.diag(project(d, c1[k, 0], d['V'])).real for k in RANKS}
    assert all(np.max(abs(d['det'][k] - d['QM'][k])) < 1e-10 for k in RANKS)
    Hd = traceless(project(d, one_e(pot), d['V']))
    assert np.max(abs(Hd - cf(d, rnd, lambda k, R: r0**k/R**(k+1)))) < 1e-11
Dy, Er = ions['Dy'], ions['Er']
assert abs(Dy['det'][2][0] + 1/3) < 1e-11 and abs(Er['det'][2][0] - 2/15) < 1e-11
assert abs(Dy['det'][2][1] - Dy['det'][2][0] - 2/15) < 1e-11
assert abs(-0.5*(Er['det'][2][1] - Er['det'][2][0]) - 2/75) < 1e-11

R_ANG, QT = 2.2, 2.0
R = R_ANG/A0
axial = [(QT/2, R, 1.0, 0.0), (QT/2, R, -1.0, 0.0)]
ring = lambda n: [(QT/n, R, 0.0, 2*pi*a/n) for a in range(n)]
row = lambda v, f='%.4f': ' '.join(f % z for z in v)
print('inputs: total ligand charge -%.1f e, R = %.1f angstrom' % (QT, R_ANG))
for k in RANKS:
    print('<3m|P%d|3m>, m=3,2,1,0:' % k, *[om[k, m] for m in (3, 2, 1, 0)])
print('Q2(M=J) for 4f8..4f13:', *[sum(om[2, m] for m in range(3, 10-n, -1)) for n in range(8, 14)])
for k in RANKS:
    print('O%d0(M), M=15/2..1/2:' % k, *[stevens(k, Jr-i) for i in range(8)])
print('P2,P4,P6 at equator:', *[sp.legendre(k, 0) for k in RANKS])
for n, d in ions.items():
    print(n, 'determinants:', d['dim'], '; Q2,Q4,Q6(15/2):', *d['Q'].values())
    print(n, 'Stevens alpha,beta,gamma:', *d['th'].values())
    dens = []
    for x in (1.0, 0.0):
        a = sum(7/(4*pi)*abs(C(3, m, x, 0.0))**2 for m in d['down'])
        b = (d['nf']-7)/(4*pi) + sum((2*k+1)/(4*pi)*d['det'][k][0]*eval_legendre(k, x) for k in RANKS)
        assert abs(a-b) < 1e-10
        dens.append(a)
    print(n, 'spin-down density pole, equator, mean (1/sr):', row(dens + [(d['nf']-7)/(4*pi)]))
    print(n, '<r2>,<r4>,<r6> (A^2,A^4,A^6):', row([d['rk'][k]*A0**k for k in RANKS], '%.5f'))
    print(n, 'q<r^k>/R^(k+1), k=2,4,6 (eV):', row([QT*d['rk'][k]/R**(k+1)*EV for k in RANKS], '%.5f'))

parts = lambda d, x: {k: QT*d['rk'][k]/R**(k+1)*eval_legendre(k, x)*d['QM'][k][:8] for k in RANKS}
cases = (('Dy', 'axial', 0), ('Er', 'ring5', 0), ('Dy', 'ring5', 7), ('Er', 'axial', 7))
gaps = {}
for n, geo, ground in cases:
    d = ions[n]; chg, x = (axial, 1.0) if geo == 'axial' else (ring(5), 0.0)
    H = cf(d, chg); E = np.diag(H).real[:8]; p = parts(d, x)
    assert np.max(abs(H - np.diag(np.diag(H)))) < 1e-14
    assert np.max(abs(E - sum(p.values()))) < 1e-13 and np.argmin(E) == ground
    print(n, geo, 'E(|M|=15/2..1/2) (eV):', row((E-E.min())*EV))
    if ground:
        continue
    print(n, geo, 'B20,B40,B60 (eV):', row([p[k][0]/stevens(k, J)*EV for k in RANKS], '%.4e'))
    print(n, geo, 'E(13/2)-E(15/2) by rank 2,4,6 (eV):', row([(p[k][1]-p[k][0])*EV for k in RANKS], '%.5f'))
    gap = np.sort(E)[1] - E[0]; gaps[n] = (gap, p[2][1]-p[2][0])
    print(n, geo, 'first gap %.5f eV = %.0f K; width %.4f eV = %.0f K'
          % (gap*EV, gap*KELVIN, np.ptp(E)*EV, np.ptp(E)*KELVIN))
    e46 = p[4] + p[6]
    s_c = np.max((e46[0]-e46[1:])/(p[2][1:]-p[2][0]))
    for ds, stays in ((2e-3, True), (-2e-3, False)):
        h7 = field(lambda k, mu: c1[k, mu], chg,
                   lambda k, r: d['rk'][k]/r**(k+1)*((s_c+ds) if k == 2 else 1))
        win = np.argmin(np.diag(project(d, h7, d['V'])).real[:8])
        assert (win == 0) == stays
    print(n, geo, 'critical rank-2 scale s_c = %.3f, rival |M| = %.1f' % (s_c, MS[win]))
    # penetration; direct integral for an on-axis charge uses the distance as variable
    r, w = gauss(np.unique(np.r_[grid.br, R])); wu = w*(grid.spl(r) @ d['c'])**2
    pen = {k: np.sum(wu*np.minimum(r, R)**k/np.maximum(r, R)**(k+1)) for k in RANKS}
    dist, wd = gauss(np.array([0.0, 1.0]))
    lo = abs(R-r)[:, None]; span = (R+r)[:, None] - lo
    xc = np.clip((r[:, None]**2 + R*R - (lo+span*dist)**2)/(2*r[:, None]*R), -1, 1)
    hd = [np.sum(wu/(r*R)*((3.5*abs(C(3, m, xc, 0.0))**2*span) @ wd)) for m in mv]
    Hx = traceless(project(d, QT*np.diag(hd), d['V']))
    assert np.max(abs(Hx - cf(d, axial, lambda k, _: pen[k]))) < 1e-10
    Ep = np.sort(np.diag(cf(d, chg, lambda k, _: pen[k])).real[:8])
    print(n, 'penetration factors k=2,4,6:', row([pen[k]*R**(k+1)/d['rk'][k] for k in RANKS]),
          '; gap %.5f eV' % ((Ep[1]-Ep[0])*EV))
    # J mixing inside the ground LS term
    W = d['W']; so = W.T @ (d['op'](LS1) @ W); jz = np.diag(W.T @ (d['op'](Lz+Sz) @ W))
    es = np.linalg.eigvalsh(so)
    assert abs(es[16]-es[0] - J/d['S2']) < 1e-10 and es[15]-es[0] < 1e-10
    Ht = project(d, field(lambda k, mu: c1[k, mu], chg, lambda k, r: d['rk'][k]/r**(k+1)), W)
    big = np.linalg.eigvalsh(Ht + 1e4*d['zeta']*so)[:16] - 1e4*d['zeta']*es[0]
    assert np.max(abs(big - np.sort(np.r_[E, E]))) < 1e-6
    et, vt = np.linalg.eigh(Ht + d['zeta']*so)
    assert abs(abs(vt[:, 0])**2 @ jz**2 - J*J) < 1e-8
    assert abs(et[0] - d['zeta']*es[0] - E[0]) < 1e-10 and et[2]-et[0] < gap
    print(n, 'zeta %.4f eV, J=13/2 at %.4f eV, gap with J mixing %.5f eV'
          % (d['zeta']*EV, d['zeta']*(es[16]-es[0])*EV, (et[2]-et[0])*EV))
print('gap ratio Dy/Er: rank 2 %.3f, all ranks %.3f; <r2> ratio %.4f'
      % (gaps['Dy'][1]/gaps['Er'][1], gaps['Dy'][0]/gaps['Er'][0], Dy['rk'][2]/Er['rk'][2]))

for n in (2, 3, 4, 5, 6):
    H = cf(Er, ring(n)); e, v = np.linalg.eigh(H)
    wgt = 0.5*np.sum(abs(v[[0, 15]][:, :2])**2)
    off = np.max(abs(H - np.diag(np.diag(H))))
    assert (off < 1e-14) == (n == 5)
    if n == 2:
        assert abs(wgt - 2*comb(15, 8)/2**15) < 1e-8
    else:
        assert wgt > 0.95
    print('Er ring N=%d: weight of |M|=15/2 %.5f, first gap %.5f eV' % (n, wgt, (e[2]-e[0])*EV))

ang = np.arange(0, 9001)*0.01
def ground_vs_angle(d):
    return np.argmin(sum(np.outer(eval_legendre(k, np.cos(np.radians(ang))),
                                  d['rk'][k]/R**(k+1)*d['QM'][k][:8]) for k in RANKS), axis=1)
a_dy = ang[np.nonzero(ground_vs_angle(Dy))[0][0] - 1]
a_er = ang[np.nonzero(ground_vs_angle(Er))[0][-1] + 1]
magic = np.degrees(np.arccos(1/np.sqrt(3)))
for d, a, sgn in ((Dy, a_dy, -1), (Er, a_er, 1)):
    assert abs(a - magic) < 6
    for da, stays in ((0.05*sgn, True), (-0.05*sgn, False)):
        x = np.cos(np.radians(a+da))
        anti = [(QT/8, R, x*(-1)**i, pi*i/4) for i in range(8)]
        h7 = field(lambda k, mu: c1[k, mu], anti, lambda k, r: d['rk'][k]/r**(k+1))
        H = project(d, h7, d['V'])
        assert np.max(abs(H - np.diag(np.diag(H)))) < 1e-13
        assert (np.argmin(np.diag(H).real[:8]) == 0) == stays
print('zero of P2: %.2f deg' % magic)
print('|M|=15/2 lowest: Dy for theta < %.2f deg, Er for theta > %.2f deg' % (a_dy, a_er))
print('all assertions hold')
```

Running it gives:

```
inputs: total ligand charge -2.0 e, R = 2.2 angstrom
<3m|P2|3m>, m=3,2,1,0: -1/3 0 1/5 4/15
<3m|P4|3m>, m=3,2,1,0: 1/11 -7/33 1/33 2/11
<3m|P6|3m>, m=3,2,1,0: -5/429 10/143 -25/143 100/429
Q2(M=J) for 4f8..4f13: -1/3 -1/3 -2/15 2/15 1/3 1/3
O20(M), M=15/2..1/2: 105 63 27 -3 -27 -45 -57 -63
O40(M), M=15/2..1/2: 16380 -5460 -13260 -12060 -6060 1380 7740 11340
O60(M), M=15/2..1/2: 900900 -1621620 -540540 817740 1205820 623700 -346500 -1039500
P2,P4,P6 at equator: -1/2 3/8 -5/16
Dy determinants: 2002 ; Q2,Q4,Q6(15/2): -1/3 -4/33 25/429
Dy Stevens alpha,beta,gamma: -2/315 -8/135135 4/3864861
Dy spin-down density pole, equator, mean (1/sr): 0.0000 0.1741 0.1592
Dy <r2>,<r4>,<r6> (A^2,A^4,A^6): 0.21581 0.11857 0.13910
Dy q<r^k>/R^(k+1), k=2,4,6 (eV): 0.58369 0.06626 0.01606
Er determinants: 364 ; Q2,Q4,Q6(15/2): 2/15 1/11 50/429
Er Stevens alpha,beta,gamma: 4/1575 2/45045 8/3864861
Er spin-down density pole, equator, mean (1/sr): 0.5570 0.2785 0.3183
Er <r2>,<r4>,<r6> (A^2,A^4,A^6): 0.19619 0.09976 0.11028
Er q<r^k>/R^(k+1), k=2,4,6 (eV): 0.53064 0.05575 0.01273
Dy axial E(|M|=15/2..1/2) (eV): 0.0000 0.0859 0.1576 0.2140 0.2559 0.2850 0.3031 0.3118
Dy axial B20,B40,B60 (eV): -1.8530e-03 -4.9031e-07 1.0388e-09
Dy axial E(13/2)-E(15/2) by rank 2,4,6 (eV): 0.07782 0.01071 -0.00262
Dy axial first gap 0.08591 eV = 997 K; width 0.3118 eV = 3618 K
Dy axial critical rank-2 scale s_c = -0.001, rival |M| = 0.5
Dy penetration factors k=2,4,6: 0.9997 0.9942 0.9614 ; gap 0.08593 eV
Dy zeta 0.2949 eV, J=13/2 at 0.4423 eV, gap with J mixing 0.07688 eV
Er ring5 E(|M|=15/2..1/2) (eV): 0.0000 0.0129 0.0236 0.0331 0.0417 0.0489 0.0542 0.0570
Er ring5 B20,B40,B60 (eV): -3.3691e-04 1.1602e-07 -5.1476e-10
Er ring5 E(13/2)-E(15/2) by rank 2,4,6 (eV): 0.01415 -0.00253 0.00130
Er ring5 first gap 0.01291 eV = 150 K; width 0.0570 eV = 662 K
Er ring5 critical rank-2 scale s_c = 0.103, rival |M| = 5.5
Er penetration factors k=2,4,6: 0.9997 0.9953 0.9669 ; gap 0.01288 eV
Er zeta 0.3595 eV, J=13/2 at 0.8988 eV, gap with J mixing 0.01287 eV
Dy ring5 E(|M|=15/2..1/2) (eV): 0.1541 0.1200 0.0877 0.0593 0.0358 0.0180 0.0060 0.0000
Er axial E(|M|=15/2..1/2) (eV): 0.1180 0.0787 0.0539 0.0362 0.0226 0.0118 0.0041 0.0000
gap ratio Dy/Er: rank 2 5.500, all ranks 6.652; <r2> ratio 1.1000
Er ring N=2: weight of |M|=15/2 0.39276, first gap 0.00407 eV
Er ring N=3: weight of |M|=15/2 0.99997, first gap 0.01291 eV
Er ring N=4: weight of |M|=15/2 0.99998, first gap 0.01291 eV
Er ring N=5: weight of |M|=15/2 1.00000, first gap 0.01291 eV
Er ring N=6: weight of |M|=15/2 0.99997, first gap 0.01291 eV
zero of P2: 54.74 deg
|M|=15/2 lowest: Dy for theta < 52.25 deg, Er for theta > 54.78 deg
all assertions hold
```
